Tracing Molecules Through a Short Pore and Where the Long-Pore Law Fails

**One molecule, three flights**

If a hole in a film has no length, every molecule that enters it gets through. Give the hole a length and some molecules strike its wall, where they may be sent back. The transmission W is the fraction of entering molecules that finally leave at the far end.

Take a straight cylindrical pore of radius r and length L = 2r, with dilute gas in front and vacuum behind. Molecules do not collide with each other. A molecule that strikes the wall leaves again from the same place, in a random direction that has no memory of its arrival. Lengths are in units of r, so the radius is 1 and L = 2. The axis is z, with the entrance at z = 0.

Follow one molecule that enters halfway between axis and rim, at (0.5, 0), moving at 45° to the axis and with no radial component. Its unit direction is (0, 0.7071, 0.7071). It meets the wall after a flight t given by

0.5² + (0.7071 t)² = 1, so t = √(0.75/0.5) = 1.2247.

It has then advanced to z = 0.7071 × 1.2247 = 0.8660.

Let it leave the wall with component 0.7071 along the inward normal, 0.5 along the axis and 0.5 around the circumference. Seen along the axis, it starts at (1, 0) and moves to (1 − 0.7071 t, 0.5 t). It is on the wall again when

(1 − 0.7071 t)² + (0.5 t)² = 1.

The ones cancel. Dividing by t leaves t = 2 × 0.7071/(0.5 + 0.25) = 1.8856. The axial step is half of this, and z = 1.8088.

For the third flight let the normal and axial components both be 0.7071. Then t = 2 × 0.7071/0.5 = 2.8284, and z would become 3.8088. This is beyond 2, so the molecule has left through the far opening and counts as transmitted. The whole method repeats this with directions drawn from the right distribution.

**Drawing the directions**

In an equilibrium gas all directions are equally likely, but a molecule moving at angle θ to the normal of a plane crosses it at a rate proportional to cosθ. The share of crossings in a small range of angles is therefore proportional to

cosθ sinθ dθ dφ = ½ d(sin²θ) dφ.

So sin²θ is uniform between 0 and 1. With U a fresh uniform random number each time,

cosθ = √(1 − U), φ = 2πU.

The diffuse wall emits by the same cosine law about its own normal. An equilibrium gas then stays in equilibrium at the wall. The entry points are spread evenly over the opening; the share within radius ρ is ρ², so ρ = √U.

The general entry flight has transverse direction components sx (radially outward) and sy, and axial component a. With q = sx² + sy² = 1 − a², the wall is met when

ρ² + 2ρ sx t + q t² = 1.

The product of the two roots is −(1 − ρ²)/q, which is negative inside the pore. The forward flight is the positive root:

t = [−ρ sx + √(ρ² sx² + (1 − ρ²) q)]/q.

For a flight from the wall, let c be the normal component, b the circumferential one and a the axial one. The argument used by hand gives

t = 2c/(c² + b²) = 2c/(1 − a²).

By symmetry the position around the circumference does not matter, so z is all that must be stored. The algorithm is:

1. Draw ρ and the entry direction, find t, and set z = a t.
2. If z ≥ L, count a transmission and stop. If z ≤ 0, count a return and stop.
3. Otherwise draw a direction from the wall, with a = sinθ cosφ and c = cosθ.
4. Add a t to z and go back to step 2.

Each molecule contributes 1 or 0 to the count, with variance W(1 − W). The standard error of the mean over N independent molecules is √(W(1 − W)/N). Four million molecules gave

W = 0.51400 ± 0.00025.

The entry law matters. If cosθ itself is drawn uniformly at the entrance, with the wall law left correct, the result is 0.425. The reason can be traced. The correct law gives cosθ > μ with probability 1 − μ², the wrong one with the smaller probability 1 − μ. The wrong molecules are more slanted and strike the wall nearer the entrance. A start nearer the entrance cannot help: give two wall molecules the same sequence of steps, and the deeper one stays ahead until one of them leaves.

**Two balances that check the bookkeeping**

Put equal gas on both sides, with number density N₀ and mean speed v. The arrival rate per unit area is

ν = N₀ v × ½ ∫ cosθ sinθ dθ = N₀ v/4,

with θ from 0 to π/2. The wall area is 2πL and the two openings have total area 2π. Dividing wall impacts by entries gives the mean number of wall hits per entering molecule:

2πLν/(2πν) = L.

The molecules inside number N₀πL and together fly a distance N₀πLv per unit time. Per entry this is

N₀πLv/(2π N₀v/4) = 2L.

Both means include molecules that return. By symmetry they hold for entry from either side. For L = 2 they predict 2 hits and a path of 4; the traced means were 2.0000 and 4.0005.

**The same answer without random numbers**

First find F(x), the chance that a molecule entering one opening passes directly through an equal disk at distance x. Place both disks inside a sphere that touches their rims. Its radius satisfies R² = 1 + x²/4, and behind each disk lies a cap of height h = R − x/2.

A chord of length l in a sphere makes the same angle θ with both end normals, and l = 2R cosθ. Under the cosine law, the chance of striking an area dA is

cosθ × cosθ dA/(π l²) = dA/(4πR²).

It is the same everywhere on the sphere. Each line that passes through both disks runs from one cap to the other, and each line from cap to cap passes through both disks. A cosine-emitting cap also supplies its disk with the same distribution of molecules as an equilibrium gas. With cap area 2πRh and unit emission per area, the flow between the disks is

(2πRh)²/(4πR²) = πh².

Dividing by the disk's own flow π gives

F(x) = h² = [√(1 + x²/4) − x/2]².

For x = 2 this is (√2 − 1)² = 0.1716; the traced share of direct passages was 0.1714.

A wall ring between x and x + dx catches what passes the first disk but not the second, a share −F′(x) dx. The exchange factor cosθ₁ cosθ₂ dA₁ dA₂/(π l²) is symmetric, so the ring sends back as much as it gets. If p(x) is the chance that a molecule from the wall flies through a disk at axial distance x, then

2π dx p = −π F′ dx, so p(x) = −F′(x)/2.

Write s = √(x² + 4) and h = (s − x)/2. Then h′ = (x/s − 1)/2 = −h/s, F′ = 2hh′ = −2F/s, and p = F/s. The same differencing gives the chance per unit length of flying from wall to wall over an axial distance x:

K(x) = −p′(x) = F″(x)/2.

Let w(x) be the chance that a molecule leaving the wall at x finally exits at the far end. It does so directly or after another wall hit:

w(x) = p(L − x) + ∫ K(|x − y|) w(y) dy, with y from 0 to L.

An entering molecule passes directly or strikes a ring first, with share −F′ dx = 2p dx:

W = F(L) + 2 ∫ p(x) w(x) dx.

To solve for w, use the fact that a molecule leaving the wall goes somewhere: ∫K dy = 1 − p(x) − p(L − x). Adding and subtracting w(x) under the integral gives

[p(x) + p(L − x)] w(x) − ∫ K(|x − y|)[w(y) − w(x)] dy = p(L − x).

Replacing the integral by a weighted sum over points turns this into linear equations. They give W = 0.5142, within one standard error of the traced value.

A very short pore can be solved by hand. For L much less than 1, F(L) ≈ 1 − L, so a share L strikes the wall. From there both openings are equally likely, since p(0) = ½. Hence, to first order,

W ≈ 1 − L + L/2 = 1 − L/2.

**The long-pore law and its hidden wall**

Let n(x) be the arrival rate on the wall divided by ν, with vacuum behind the pore. Imagine equal gas on both sides again, so that the arrival rate is ν everywhere. Since the exchange factor is symmetric, a chain of flights and its reverse are equally frequent. The share of arrivals at x that came from the front therefore equals the share that will finally leave at the front. Removing the gas behind leaves that share:

n(x) = 1 − w(x).

Deep inside a long pore the openings are out of reach, and n must equal its own average over K. A linear profile does this because K is even. To leading order in 1/L, let n fall from 1 to 0, with slope −1/L, and let the wall extend without end on both sides of a section at z. A ring of width ds at distance s contributes 2π ds n ν p(s); dividing by the entry rate πν and subtracting the two sides gives

W ≈ 2 ∫ p(s)[n(z − s) − n(z + s)] ds = (4/L) ∫ s p(s) ds,

with s from 0 to ∞. Insert p = −F′/2 and integrate by parts. The boundary term sF vanishes at both ends, since F falls as 1/s²:

W ≈ (2/L) ∫ F ds.

Expanding the square gives F = 1 + s²/2 − (s/2)√(s² + 4), whose antiderivative is

s + s³/6 − (s² + 4)^(3/2)/6.

For large s the last power is s³ + 6s plus terms that vanish, so the antiderivative tends to 0. At s = 0 it is −8/6. The integral is 4/3, and with r restored

W ≈ 8r/(3L).

At L = 2r this gives 4/3, which is no probability. The law exceeds 1 for every L below 8r/3.

The middle section of the short pore shows what went wrong. The true flow there, per entering molecule, is

F(L/2) + 2 ∫ p(s)[n(L/2 − s) − n(L/2 + s)] ds, with s from 0 to L/2.

The opening supplies 0.382 and the wall 0.132, together 0.514. In the long-pore law the wall that exists supplies 0.255, and wall beyond the ends, which does not exist, supplies 1.079. On that absent wall the linear profile is above 1 in front and negative behind, and a negative arrival rate has no meaning.

The part from the real wall is also too large, by nearly a factor of two. The assumed profile drops by 1 along the pore. The solved one runs from 0.758 at the entrance to 0.242 at the exit, a drop of 0.515.

**A bounded estimate**

The reciprocal 1/W acts as a resistance. The long-pore law gives 3L/8, and an opening without length gives 1. Adding them as if they were independent yields

W ≈ 1/(1 + 3L/(8r)).

This never exceeds 1 and has the right limits at both ends, but it is an approximation: for short pores it starts as 1 − 3L/8 instead of 1 − L/2. The solved values compare as follows.

L/r: W solved; long-pore law; added resistances
0.5: 0.801; 5.333; 0.842
2: 0.514; 1.333; 0.571
4: 0.357; 0.667; 0.400
10: 0.191; 0.267; 0.211
50: 0.0485; 0.0533; 0.0506
400: 0.00656; 0.00667; 0.00662

Relative to the solved W, the long-pore law is 40 % high at L = 10r, 10 % high at 50r and 1.6 % high at 400r. The largest error of the added resistances in this table is 12 %, at L = 4r.

**HCl at a pinhole in a HfO2 film**

Let a 50 nm HfO2 barrier film have a pinhole of radius 25 nm, with HCl at 1 Torr and 600 K in front and an evacuated gap behind. HfO2 is only an example: in this model the film material enters through the wall law and the surface barriers, which are assumed here and not taken from HfO2 data. With N₀ = P/(kT) and v = √(8kT/(πm)), the arrival rate becomes

ν = N₀v/4 = P/√(2πmkT) = 2.375 × 10²⁰ per cm² s.

The opening has area π(25 × 10⁻⁷ cm)² = 1.963 × 10⁻¹¹ cm², so 4.66 × 10⁹ molecules arrive per second. The pore transmits

0.514 × 4.66 × 10⁹ = 2.40 × 10⁹ per second.

The long-pore law predicts 6.22 × 10⁹ per second, more than arrive.

Several neglected effects can be sized for these numbers:

- **Gas collisions.** For a rough collision diameter of 0.33 nm the mean free path is 128 µm. The mean path in the pore, 2L = 100 nm, is 0.08 % of this.
- **Molecular size.** The centre of a molecule cannot reach the wall. Narrowing the pore by half a diameter all round, at fixed film thickness, lowers the flow by 1.6 %. The distance the centre also keeps from the two film faces is left out; it makes the pore slightly longer.
- **Mirror reflection.** If 10 % of wall hits are specular, W rises by 6.4 %, to 0.547.
- **Surface migration.** An adsorbed molecule may hop along the wall before it desorbs. Take a hop length of 0.35 nm, equal rate prefactors, and a desorption barrier 0.2 eV above the hopping barrier. The molecule then makes on average Γτ = exp(0.2 eV/(kT)) hops, where Γ is the hopping rate and τ the mean stay on the wall. Hops of length a on a surface give the diffusion coefficient D = a²Γ/4, so the migration length √(Dτ) = (a/2)√(Γτ) is (0.35 nm/2) exp(0.2 eV/(2kT)) = 1.21 nm. With molecules that creep in over the front edge included, the flow rises by a little over 1 %. The barrier difference is an assumption, and the length grows exponentially with it: 0.3 eV gives 3.2 nm and a rise in flow of about 4.5 %, and 0.4 eV gives 8.4 nm and about 18 %. The effect is small only if the difference is near 0.2 eV or less.
- **Film thickness.** A film 10 % thicker, with the same pinhole radius, lowers W by 4.4 %.

The dimensions and pressure are chosen for illustration; real pinholes can differ in width and shape. At 760 Torr and the same temperature the mean free path would be 128 µm/760 = 0.17 µm, comparable with the path in the pore. Collisions could then no longer be dismissed as rare, though this alone does not tell how much they change the flow. At much higher pressures, where the mean free path is far smaller than the pore, the collisionless model fails. Taper, roughness and reactions of HCl with the wall are not sized here.

A barrier coating on a solid substrate also breaks the assumption of vacuum behind the pore. If gas collects there at pressure P₂ and the same temperature, the return flow has the same W, and the net flow is multiplied by 1 − P₂/P. At P₂ = P/2 the 2.40 × 10⁹ molecules per second become 1.20 × 10⁹. A substrate that takes up HCl slowly can reduce the flow much further, so W describes the pinhole alone, not the coated product. The numerical output lists the inputs and the main results for this pinhole at 1 Torr with vacuum behind.

Computed values

```
Hand trace, L = 2 r, lengths in r
 entry U=(0.25,0.5,0.25): axial 0.7071, flight 1.2247, z 0.8660
 wall U=(0.5, 0.125): axial 0.5000, chord 1.8856, z 1.8088
 wall U=(0.5, 0.0): axial 0.7071, chord 2.8284, z 3.8088
Molecules traced: 4000000
W, random flights: 0.51400 +- 0.00025
W, integral equation: 0.51423
W, long-pore law: 1.33333
W, series formula: 0.57143
Direct passage, traced: 0.17139; F(2): 0.17157
Mean wall hits, traced: 2.0000 (balance: 2)
Mean path, traced: 4.0005 r (balance: 4 r)
W with cos(theta) uniform at entry (wrong): 0.4251
Integral of F from 0 to infinity: 1.333333 r
Wall arrival rate n near entrance: 0.7574, near exit: 0.2426
Flow through the middle section, per entering molecule
 true: opening 0.3820, wall 0.1323
 long-pore law: wall in pore 0.2546, absent wall 1.0787
L/r     W        long-pore  excess %  series   error %
  0.5  0.80127  5.33333    565.61  0.84211    5.10
  2.0  0.51423  1.33333    159.29  0.57143   11.12
  4.0  0.35657  0.66667     86.97  0.40000   12.18
 10.0  0.19094  0.26667     39.66  0.21053   10.26
 50.0  0.04848  0.05333     10.02  0.05063    4.45
400.0  0.00656  0.00667      1.63  0.00662    0.96
HCl through a pinhole in a HfO2 film
Radius 25 nm, film 50 nm
Pressure 1 Torr, temperature 600 K
HCl mass 36.46 u, rough collision diameter 0.33 nm
Impinging flux: 2.375e+20 per cm2 s
Arrivals at the opening: 4.663e+09 per s
Transmitted, integral equation: 2.398e+09 per s
Transmitted, long-pore law: 6.218e+09 per s
Mean free path: 128.4 um
Mean path over mean free path: 0.078 %
Flow change, finite molecule: -1.61 %
W with 10 % specular: 0.5474, change 6.4 %
Assumed hop 0.35 nm, desorption minus hop barrier 0.2 eV
Surface migration length: 1.21 nm, over r: 0.0484
Flow change, surface migration: 1.2 %
Sampling error of these two changes: about 0.1 %
W for 10 % thicker film: 0.4919, change -4.4 %
```
